# Optical-phonon mobility of a nondegenerate two-dimensional subband: a program that tests the result

```python
"""Nondegenerate mobility of one parabolic 2D subband, isotropic optical phonons.

Result under test:
    mu = e/(m W) * tanh(x0/2) * (exp(x0) - x0),   x0 = hbar*omega/(k T)
m: in-plane mass; W = m D^2 F/(2 hbar^2 rho omega): rate per phonon factor;
D: optical coupling; F: integral of the fourth power of the envelope;
rho: mass density; N: phonon occupation. The scattering rate is
W*N below the emission threshold and W*(2N+1) above it.
SI units are used internally. x denotes electron energy divided by k T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive

hbar, kB, q_e, m0 = const.hbar, const.k, const.e, const.m_e
meV = 1e-3 * q_e
nm = 1e-9

# Rough typical silicon values and chosen film conditions
T = 300.0
L = 3.0 * nm
m = 0.19 * m0
m_z = 0.916 * m0
phonon = 62.0 * meV
D = 11e8 * q_e * 100
rho = 2330.0
omega = phonon / hbar
kT = kB * T
x0 = phonon / kT
N = 1 / np.expm1(x0)
F = 1.5 / L
W = m * D**2 * F / (2 * hbar**2 * rho * omega)
to_cm = 1e4


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def average(fn, breaks=()):
    """Integral of x exp(-x) fn(x), split at discontinuities."""
    edges = [0.0] + sorted(b for b in breaks if 0 < b < 60) + [60.0]
    return sum(quad(lambda x: x * np.exp(-x) * fn(x), a, b,
                    epsabs=0, epsrel=1e-9, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def mobility(rate, breaks=()):
    return q_e / m * average(lambda x: 1 / rate(x), breaks)


def closed_factor(s):
    return np.tanh(s / 2) * (np.exp(s) - s)


def optical_rate(x):
    return W * (N + (N + 1) * (x > x0))


def quad_factor(s):
    occupation = 1 / np.expm1(s)
    return average(lambda x: 1 / (occupation + (occupation + 1) * (x > s)),
                   [s])


# Envelope integral from the sum over phonon wavevectors normal to the film
z = (np.arange(800) + 0.5) / 800
density = 2 * np.sin(np.pi * z)**2
qz = np.linspace(-200, 200, 4001)
overlap = np.array([np.mean(density * np.exp(1j * q * z)) for q in qz])
F_sum = np.sum(abs(overlap)**2) * (qz[1] - qz[0]) / (2 * np.pi) / L
assert close(F_sum, F, 1e-4)
density2 = 2 * np.sin(2 * np.pi * z)**2
assert close(np.mean(density * density2), 1.0, 1e-8)

# Golden-rule rate by an explicit sum over final states in a square box
side = 2000 * nm
k_axis = 2 * np.pi / side * np.arange(-330, 331)
E_final = hbar**2 * (k_axis[:, None]**2 + k_axis[None, :]**2) / (2 * m)
E_final = E_final / phonon


def broadened_delta(u, width=0.02):
    return np.exp(-u**2 / (2 * width**2)) / (width * np.sqrt(2 * np.pi))


for E_initial in (0.5, 1.5):
    final_sum = np.sum(N * broadened_delta(E_final - E_initial - 1)
                       + (N + 1) * broadened_delta(E_final - E_initial + 1))
    golden = (2 * np.pi / hbar * hbar * D**2 / (2 * rho * omega)
              * F_sum * final_sum / (side**2 * phonon))
    assert close(golden, optical_rate(E_initial * x0), 0.01)

# Closed result, its limits, and the average of the rate
for s in (0.02, 0.5, 1.0, x0, 5.0, 12.0):
    assert close(quad_factor(s), closed_factor(s), 1e-7)
assert close(quad_factor(0.02), 0.01, 1e-3)
assert close(quad_factor(12.0), np.exp(12.0), 1e-3)
mu = q_e / (m * W) * closed_factor(x0)
assert close(mobility(optical_rate, [x0]), mu, 1e-7)
mean_rate = average(optical_rate, [x0])
assert close(mean_rate, W * N * (2 + x0), 1e-7)
exponent = x0 / np.sinh(x0) + x0 * np.expm1(x0) / (np.exp(x0) - x0)
dT = 1e-3
slope = -(np.log(quad_factor(x0 / (1 + dT)))
          - np.log(quad_factor(x0 / (1 - dT)))) / np.log((1 + dT) / (1 - dT))
assert close(slope, exponent, 1e-4)


def coupled_boltzmann(eta=-30.0, anisotropy=0.0):
    """Mobility in e/(m W), with all in-scattering and Pauli factors.

    eta is chemical potential/kT; anisotropy multiplies the cosine of the
    scattering angle in the kernel.
    """
    per_phonon, ladders, angles = 16, 8, 6
    levels = per_phonon * ladders
    x = (np.arange(levels) + 0.5) * x0 / per_phonon
    theta = 2 * np.pi * np.arange(angles) / angles
    kernel = (1 + anisotropy * np.cos(theta[:, None] - theta)) / angles
    ladder = (N * np.eye(levels, k=per_phonon)
              + (N + 1) * np.eye(levels, k=-per_phonon))
    f = np.repeat(1 / (np.exp(x - eta) + 1), angles)
    rates = np.kron(ladder, kernel) * (1 - f)[None, :]
    collision = np.diag(rates.sum(axis=1)) - rates
    velocity = np.kron(np.sqrt(x), np.cos(theta))
    phi = np.linalg.lstsq(collision, (1 - f) * velocity, rcond=None)[0]
    return 2 * np.sum(f * (1 - f) * velocity * phi) / np.sum(f)


coupled = coupled_boltzmann()
assert close(coupled, closed_factor(x0), 0.01)
anisotropic = coupled_boltzmann(anisotropy=0.5)
assert anisotropic / coupled > 1.03

# Pauli blocking; two spins and two valleys
N2D = 4 * m * kT / (2 * np.pi * hbar**2)


def degenerate_factor(eta):
    def fermi(x):
        return 1 / (np.exp(x - eta) + 1)

    def integrand(x):
        factor = N + fermi(x + x0)
        if x > x0:
            factor += N + 1 - fermi(x - x0)
        return x * fermi(x) * (1 - fermi(x)) / factor

    total = (quad(integrand, 0, x0, epsabs=0, epsrel=1e-9)[0]
             + quad(integrand, x0, 60, epsabs=0, epsrel=1e-9)[0])
    return total / np.log1p(np.exp(eta))


def eta_of(sheet):
    return np.log(np.expm1(sheet / N2D))


n_weak, n_strong = 1e15, 5e16
assert close(degenerate_factor(-15.0), closed_factor(x0), 1e-4)
assert close(coupled_boltzmann(eta=eta_of(n_strong)),
             degenerate_factor(eta_of(n_strong)), 0.01)

# Acoustic phonons in the elastic equipartition limit
D_ac, sound = 12.0 * q_e, 9000.0
rate_ac = m * D_ac**2 * kT * F / (hbar**3 * rho * sound**2)
mu_ac = q_e / (m * rate_ac)

# Thickness fluctuations: infinite well, Gaussian correlation, no screening
E1 = hbar**2 * np.pi**2 / (2 * m_z * L**2)
rough_rms, rough_length = 0.2 * nm, 1.5 * nm
rough_scale = (m / hbar**3 * (2 * E1 / L)**2
               * np.pi * rough_rms**2 * rough_length**2)


def rough_rate(x):
    arg = m * kT * x * rough_length**2 / hbar**2
    return rough_scale * (ive(0, arg) - ive(1, arg))


angle = 2 * np.pi * (np.arange(200) + 0.5) / 200
k2 = 2 * m * kT / hbar**2
transfer2 = 2 * k2 * (1 - np.cos(angle))
direct = rough_scale * np.mean((1 - np.cos(angle))
                               * np.exp(-transfer2 * rough_length**2 / 4))
assert close(direct, rough_rate(1.0), 1e-8)
mu_rough = mobility(rough_rate)
mu_total = mobility(lambda x: optical_rate(x) + rate_ac + rough_rate(x), [x0])
mu_matthiessen = 1 / (1 / mu + 1 / mu_ac + 1 / mu_rough)
assert mu_total < mu_matthiessen

# Extra final states: second subband, and four valleys reached by f phonons.
# Both spacings are for an infinite well. Oxide barriers of 3.1 eV (mass
# 0.5 m0) cut the four-valley offset to about 95 meV, and f transfer then
# lowers the optical-limited mobility by about 10 percent, which is not
# negligible.
gap2 = 3 * E1 / kT
gap4 = E1 * (m_z / m - 1) / kT
phonon_f, D_f = 59.0 * meV, 2e8 * q_e * 100
xf = phonon_f / kT
Nf = 1 / np.expm1(xf)
Wf = (4 * np.sqrt(m * m_z) * D_f**2 * F
      / (2 * hbar * rho * phonon_f))


def second_rate(x):
    return W * 2 / 3 * (N * (x + x0 > gap2) + (N + 1) * (x - x0 > gap2))


def f_rate(x):
    return Wf * (Nf * (x + xf > gap4) + (Nf + 1) * (x - xf > gap4))


mu_second = mobility(lambda x: optical_rate(x) + second_rate(x),
                     [x0, gap2 - x0, gap2 + x0])
mu_f = mobility(lambda x: optical_rate(x) + f_rate(x),
                [x0, gap4 - xf, gap4 + xf])

# In-plane nonparabolicity: E(1 + alpha E) = hbar^2 k^2/(2m)
alpha = 0.5 / q_e
a = alpha * kT


def nonparabolic_time(x):
    rate = W * N * (1 + 2 * a * (x + x0))
    if x > x0:
        rate += W * (N + 1) * (1 + 2 * a * (x - x0))
    return (1 + a * x) / (1 + 2 * a * x) / rate


mu_np = q_e / m * average(nonparabolic_time, [x0]) / (1 + 2 * a)

# Finite oxide barriers: envelope spread from the symmetric ground state
barrier, m_ox = 3.1 * q_e, 0.5 * m0


def decay(k):
    return np.sqrt(2 * m_ox * (barrier - hbar**2 * k**2 / (2 * m_z))) / hbar


k_well = brentq(lambda k: k / m_z * np.sin(k * L / 2)
                - decay(k) / m_ox * np.cos(k * L / 2),
                0.1 / L, np.pi / L)
edge = np.cos(k_well * L / 2)
kap = decay(k_well)
zc = (z - 0.5) * L
norm = L * np.mean(np.cos(k_well * zc)**2) + edge**2 / kap
fourth = L * np.mean(np.cos(k_well * zc)**4) + edge**4 / (2 * kap)
F_finite = fourth / norm**2
mu_finite = mu * F / F_finite

# Energy balance for a Maxwellian 10 percent hotter than the lattice, without
# drift and at the zero-field mobility. The resulting field is not a limit of
# the linear range: with optical scattering alone, the mobility there is
# already about 37 percent below its zero-field value.


def energy_loss(T_hot):
    above = quad(lambda u: np.exp(-u), phonon / (kB * T_hot), 60)[0]
    return phonon * W * ((N + 1) * above - N)


assert abs(energy_loss(T)) < 1e-7 * phonon * W
hot = 1.1 * T
loss_closed = phonon * W * ((N + 1) * np.exp(-phonon / (kB * hot)) - N)
assert close(energy_loss(hot), loss_closed, 1e-6)
field_hot = np.sqrt(loss_closed / (q_e * mu))

print("INPUTS (rough typical silicon values)")
show("Temperature", T, "K")
show("Film thickness", L / nm, "nm")
show("In-plane mass", m / m0, "m0")
show("Confinement mass", m_z / m0, "m0")
show("Optical phonon energy", phonon / meV, "meV")
show("Optical coupling", D / q_e / 100, "eV/cm")
show("Mass density", rho / 1000, "g/cm3")
print("OPTICAL-PHONON RESULT")
show("x0", x0)
show("Phonon occupation N", N)
show("Envelope integral F", F * nm, "1/nm")
show("Rate constant W", W * 1e-12, "1/ps")
show("Rate below threshold", W * N * 1e-12, "1/ps")
show("Rate above threshold", W * (2 * N + 1) * 1e-12, "1/ps")
show("Step ratio above/below", (2 * N + 1) / N)
show("Prefactor e/(mW)", q_e / (m * W) * to_cm, "cm2/Vs")
show("Factor tanh(x0/2)(exp(x0)-x0)", closed_factor(x0))
show("Optical-limited mobility", mu * to_cm, "cm2/Vs")
for temp in (200.0, 400.0):
    value = q_e / (m * W) * closed_factor(phonon / (kB * temp))
    show(f"Optical-limited mobility at {temp:.0f} K", value * to_cm, "cm2/Vs")
show("Local exponent p at 300 K", exponent)
show("Electron fraction above threshold", 100 * np.exp(-x0), "%")
weight = (1 + x0) * np.exp(-x0)
show("Transport weight above threshold", 100 * weight, "%")
share = weight / (2 * N + 1) / closed_factor(x0)
show("Mobility share above threshold", 100 * share, "%")
show("Mobility with absorption only", q_e / (m * W * N) * to_cm, "cm2/Vs")
show("Mobility from averaged rate", q_e / (m * mean_rate) * to_cm, "cm2/Vs")
show("Coupled-matrix/closed mobility", coupled / closed_factor(x0), "", 5)
show("Mobility ratio, kernel 1+0.5 cos", anisotropic / coupled)
print("NEGLECTED EFFECTS (estimates)")
show("Acoustic coupling", D_ac / q_e, "eV")
show("Sound speed", sound / 1000, "km/s")
show("Acoustic-limited mobility", mu_ac * to_cm, "cm2/Vs")
show("Thickness fluctuation rms", rough_rms / nm, "nm")
show("Roughness correlation length", rough_length / nm, "nm")
show("Roughness-limited mobility, infinite well", mu_rough * to_cm, "cm2/Vs")
show("Combined three-process mobility", mu_total * to_cm, "cm2/Vs")
show("Matthiessen estimate", mu_matthiessen * to_cm, "cm2/Vs")
for sheet in (n_weak, n_strong):
    change = degenerate_factor(eta_of(sheet)) / closed_factor(x0) - 1
    show(f"Pauli change at {sheet / 1e4:.0e} cm^-2", 100 * change, "%", 3)
show("Second-subband spacing, infinite well", gap2 * kT / meV, "meV")
show("Second-subband change, infinite well", 100 * (mu_second / mu - 1), "%", 3)
show("Four-valley offset, infinite well", gap4 * kT / meV, "meV")
show("f phonon energy", phonon_f / meV, "meV")
show("f coupling", D_f / q_e / 100, "eV/cm")
show("f-transfer change, infinite well", 100 * (mu_f / mu - 1), "%", 3)
show("Nonparabolicity", alpha * q_e, "1/eV")
show("Nonparabolic change", 100 * (mu_np / mu - 1), "%", 3)
show("Oxide barrier", barrier / q_e, "eV")
show("Oxide mass", m_ox / m0, "m0")
show("Finite-barrier change, envelope only", 100 * (mu_finite / mu - 1), "%", 3)
show("Field for 10% heating, driftless Maxwellian at fixed mobility", field_hot * 1e-8, "MV/cm", 3)
print("all good")
```

Printed output:

```
INPUTS (rough typical silicon values)
Temperature: 300 K
Film thickness: 3 nm
In-plane mass: 0.19 m0
Confinement mass: 0.916 m0
Optical phonon energy: 62 meV
Optical coupling: 1.1e+09 eV/cm
Mass density: 2.33 g/cm3
OPTICAL-PHONON RESULT
x0: 2.398
Phonon occupation N: 0.09996
Envelope integral F: 0.5 1/nm
Rate constant W: 5.506 1/ps
Rate below threshold: 0.5504 1/ps
Rate above threshold: 6.607 1/ps
Step ratio above/below: 12
Prefactor e/(mW): 1681 cm2/Vs
Factor tanh(x0/2)(exp(x0)-x0): 7.172
Optical-limited mobility: 1.206e+04 cm2/Vs
Optical-limited mobility at 200 K: 5.237e+04 cm2/Vs
Optical-limited mobility at 400 K: 5107 cm2/Vs
Local exponent p at 300 K: 3.227
Electron fraction above threshold: 9.088 %
Transport weight above threshold: 30.88 %
Mobility share above threshold: 3.588 %
Mobility with absorption only: 1.682e+04 cm2/Vs
Mobility from averaged rate: 3824 cm2/Vs
Coupled-matrix/closed mobility: 1.0024
Mobility ratio, kernel 1+0.5 cos: 1.148
NEGLECTED EFFECTS (estimates)
Acoustic coupling: 12 eV
Sound speed: 9 km/s
Acoustic-limited mobility: 1546 cm2/Vs
Thickness fluctuation rms: 0.2 nm
Roughness correlation length: 1.5 nm
Roughness-limited mobility, infinite well: 1.485e+04 cm2/Vs
Combined three-process mobility: 1095 cm2/Vs
Matthiessen estimate: 1255 cm2/Vs
Pauli change at 1e+11 cm^-2: -1.11 %
Pauli change at 5e+12 cm^-2: -44.1 %
Second-subband spacing, infinite well: 136.8 meV
Second-subband change, infinite well: -0.148 %
Four-valley offset, infinite well: 174.3 meV
f phonon energy: 59 meV
f coupling: 2e+08 eV/cm
f-transfer change, infinite well: -0.0236 %
Nonparabolicity: 0.5 1/eV
Nonparabolic change: -12.2 %
Oxide barrier: 3.1 eV
Oxide mass: 0.5 m0
Finite-barrier change, envelope only: 5.83 %
Field for 10% heating, driftless Maxwellian at fixed mobility: 0.00083 MV/cm
all good
```
